**Resolution limits of nonnegative Laplace inversion for trap transients**

The program treats two equal exponentials with log-rate separation δ, total amplitude A, white noise σ per sample and a free baseline. It computes their distance, in noise units, from the nearest single exponential (proportional to δ² at small δ) and from the nearest one-hump spectrum (proportional to δ⁴, again at small δ). It asserts that the derived formulas agree with nonlinear fits and with a search over unimodal spectra, within stated tolerances, and that simulated error rates lie near 5% at the first limit. It also asserts that the regularised inversion satisfies its optimality conditions and does no worse than an independent bounded solver. For the GaAs diode model with A/σ = 292, the limits are δ = 0.158 (4.8 meV) against one exponential and δ = 0.91 (27 meV) against one hump. At δ = 0.4 the noisy data exclude a single exponential, yet the inversion shows one peak; at δ = 1.2 it shows two. The output also gives the distance of a simulated one-trap transient from a single exponential, and sizes field effects, leakage and temperature drift for the same diode.

## Numerical verification

```python
# Result under test: two equal exponentials, log-rate separation d, amplitude A,
# white noise sigma per sample, free baseline, X = rate*window, v = d^2/4,
# to leading order in v and for long windows:
#   distance to nearest single exponential:
#     D1 = (A/sigma)(v/2) sqrt((X-6)/(8(X-4))) / sqrt(rate*dt)
#   distance to nearest one-hump (unimodal) spectrum:
#     D2 = (A/sigma)(v^2/30) sqrt(9(X-10)/(8(X-8))) / sqrt(rate*dt)
# A nonnegative, smoothness-regularised Laplace inversion shows one peak well below
# the second limit and two well above it.
# Semiconductor lengths are in cm, energies in eV, capacitances in fF.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, lsq_linear
from scipy.special import exp1
from scipy.stats import norm

rng = np.random.default_rng(12345)

# ---------- model diode and trap (illustrative GaAs values, hole emission neglected) ----------
temperature = 350.0
mass = 0.067 * const.m_e
permittivity = 12.9 * const.epsilon_0 / 100          # F/cm
doping, trap_density = 1e15, 3e12                    # cm^-3
trap_energy, cross_section = 0.75, 1e-14             # eV, cm^2
barrier, area = 0.90, 0.02                           # eV, cm^2
reverse_bias, second_pulse_bias = 5.0, 2.0           # V (first pulse: 0 V)
dt, samples = 2e-3, 2500
shot_noise, pairs = 1.0, 600                         # fF per sample, pulse pairs
q = const.e
kT = const.k * temperature / q
thermal_speed = 100 * np.sqrt(3 * const.k * temperature / mass)
band_density = 2e-6 * (2 * np.pi * mass * const.k * temperature / const.h**2)**1.5
rate = cross_section * thermal_speed * band_density * np.exp(-trap_energy / kT)
fermi_depth = kT * np.log(band_density / doping)
built_in = barrier - fermi_depth
times = (np.arange(samples) + 0.5) * dt
window = samples * dt
X = rate * window
centre = np.log(rate)
ones = np.ones(samples)


# ---------- exponentials and nearest single exponential ----------
def derivatives(log_rate):
    x = np.exp(log_rate) * times
    phi = np.exp(-x)
    return phi, -x * phi, (x * x - x) * phi


def coefficients(columns, signal):
    return np.linalg.solve(columns.T @ columns, columns.T @ signal)


def nearest_single(signal, log_rate=centre, sweeps=8):
    for _ in range(sweeps):
        phi, slope, _unused = derivatives(log_rate)
        fit = coefficients(np.column_stack((phi, slope, ones)), signal)
        log_rate += fit[1] / fit[0]
    columns = np.column_stack((derivatives(log_rate)[0], ones))
    fit = coefficients(columns, signal)
    return fit[0], log_rate, signal - columns @ fit


def two_lines(separation, weight=0.5):
    fast = np.exp(-np.exp(centre + (1 - weight) * separation) * times)
    slow = np.exp(-np.exp(centre - weight * separation) * times)
    return weight * fast + (1 - weight) * slow


# ---------- space-resolved simulation of one trap in the diode ----------
depth = np.linspace(0, 3.3e-4, 826)
step = depth[1] - depth[0]


def depletion_width(voltage, empty):
    charge = permittivity * voltage / q - np.sum(depth * empty) * step
    return np.sqrt(2 * charge / (doping - trap_density))


def capture_rate(width):
    bending = q * doping * np.maximum(width - depth, 0)**2 / (2 * permittivity)
    return cross_section * thermal_speed * doping * np.exp(-bending / kT)


def capacitance_transient(pulse_bias):
    empty = np.zeros_like(depth)
    for _ in range(20):
        capture = capture_rate(depletion_width(built_in + pulse_bias, empty))
        empty = trap_density * rate / (rate + capture)
    result = np.empty(samples)
    for i in range(samples):
        total = rate + capture_rate(depletion_width(built_in + reverse_bias, empty))
        steady = trap_density * rate / total
        interval = dt / 2 if i == 0 else dt
        empty = steady + (empty - steady) * np.exp(-total * interval)
        width = depletion_width(built_in + reverse_bias, empty)
        result[i] = 1e15 * permittivity * area / width
    return result


deep_fill = capacitance_transient(0.0)
partial_fill = capacitance_transient(second_pulse_bias)
noise = shot_noise * np.sqrt(2 / pairs)
amplitude, _, misfit_pair = nearest_single(partial_fill - deep_fill)
snr = amplitude / noise
model_distance = np.linalg.norm(misfit_pair) / noise
misfit_one_pulse = nearest_single(deep_fill[-1] - deep_fill)[2]
one_pulse_distance = np.linalg.norm(misfit_one_pulse) / (shot_noise / np.sqrt(pairs))


def plain_width(voltage):
    return np.sqrt(2 * permittivity * voltage / (q * doping))


edge = plain_width(trap_energy - fermi_depth)
full_width = plain_width(built_in + reverse_bias)
inner = plain_width(built_in) - edge
outer = plain_width(built_in + second_pulse_bias) - edge
capacitance = 1e15 * permittivity * area / full_width
amplitude_formula = (capacitance * trap_density / (2 * doping)
                     * (outer**2 - inner**2) / full_width**2)
assert abs(amplitude_formula / amplitude - 1) < 0.05

# ---------- ill-posedness: Fourier transform of the log-rate kernel ----------
omega = 1.5
numeric = 2 * quad(lambda u: np.cos(omega * u) / (2 * np.cosh(u / 2)), 0, 80,
                   limit=400)[0]
assert abs(numeric - np.pi / np.cosh(np.pi * omega)) < 1e-6

# ---------- one exponential or more ----------
kappa_single = np.sqrt((X - 6) / (8 * (X - 4)))
phi, slope, curve = derivatives(centre)
tangent = np.column_stack((phi, slope, ones))
curve_left = curve - tangent @ coefficients(tangent, curve)
kappa_numeric = np.linalg.norm(curve_left) * np.sqrt(rate * dt)
assert abs(kappa_numeric / kappa_single - 1) < 2e-3


def distance_from_variance(variance, signal_to_noise=snr):
    return signal_to_noise * variance / 2 * kappa_single / np.sqrt(rate * dt)


def single_distance(separation, signal_to_noise=snr, weight=0.5):
    left = nearest_single(two_lines(separation, weight))[2]
    return signal_to_noise * np.linalg.norm(left)


unequal = single_distance(0.02, weight=0.2)
assert abs(unequal / distance_from_variance(0.16 * 0.02**2) - 1) < 0.015

needed = 2 * norm.isf(0.05)
limit_formula = 2 * np.sqrt(needed / distance_from_variance(1.0))
limit_single = brentq(lambda d: single_distance(d) - needed, 0.01, 1.0)
limit_noisy = brentq(lambda d: single_distance(d, snr / 16) - needed, 0.05, 2.0)
assert abs(limit_formula / limit_single - 1) < 0.02
assert abs(limit_noisy / limit_single / 4 - 1) < 0.05


def curvature_statistic(signal):
    log_rate = nearest_single(signal, sweeps=3)[1]
    phi, slope, curve = derivatives(log_rate)
    columns = np.column_stack((phi, slope, ones))
    direction = curve - columns @ coefficients(columns, curve)
    return snr * (signal @ direction) / np.linalg.norm(direction)


trials = 2000
one_line, pair_line = two_lines(0.0), two_lines(limit_single)
false_alarm = np.mean([curvature_statistic(one_line + rng.normal(size=samples) / snr)
                       > needed / 2 for _ in range(trials)])
missed = np.mean([curvature_statistic(pair_line + rng.normal(size=samples) / snr)
                  <= needed / 2 for _ in range(trials)])
assert abs(false_alarm - 0.05) < 0.02 and abs(missed - 0.05) < 0.02

# ---------- compressed kernel on a log-rate grid ----------
spacing = 0.03
grid = centre + spacing * (np.arange(121) - 60)
kernel = np.exp(-np.exp(grid) * times[:, None])
kernel -= kernel.mean(axis=0)
left_vectors, singular, _ = np.linalg.svd(kernel, full_matrices=False)
basis = left_vectors[:, singular > 1e-12 * singular[0]]
small_kernel = basis.T @ kernel


def compress(signal):
    return basis.T @ (signal - signal.mean(axis=0))


def nonneg_lsq(matrix, target, start=None):
    """Active-set minimum of |target - matrix x|^2 with x >= 0."""
    count = matrix.shape[1]
    x = np.zeros(count) if start is None else start.copy()
    passive = x > 0
    barred = np.zeros(count, bool)
    tolerance = 1e-13 * np.linalg.norm(target) * np.linalg.norm(matrix, axis=0).max()
    previous, stalls, misfit = np.inf, 0, np.inf
    for _ in range(2000):
        while passive.any():
            trial = np.zeros(count)
            trial[passive] = np.linalg.lstsq(matrix[:, passive], target, rcond=None)[0]
            bad = np.flatnonzero(passive & (trial <= 0))
            if bad.size == 0:
                x = trial
                break
            moves = x[bad] / np.maximum(x[bad] - trial[bad], 1e-300)
            first = np.argmin(moves)
            x = np.maximum(x + moves[first] * (trial - x), 0)
            x[bad[first]] = 0
            passive[bad[first]] = False
        residual = target - matrix @ x
        misfit = residual @ residual
        if misfit < previous * (1 - 1e-7):
            barred[:] = False
            stalls = 0
        else:
            stalls += 1
        if stalls >= 6:
            break
        previous = min(previous, misfit)
        gradient = matrix.T @ residual
        gradient[passive | barred] = -np.inf
        best = np.argmax(gradient)
        if gradient[best] <= tolerance:
            break
        passive[best] = barred[best] = True
    return x, misfit


# ---------- nearest unimodal spectrum: boxes that share the mode ----------
cumulative = compress(exp1(np.exp(grid[0]) * times)[:, None]
                      - exp1(np.exp(grid) * times[:, None]))
hump_columns = []
for mode in range(20, 101, 4):
    others = np.delete(np.arange(grid.size), mode)
    boxes = ((cumulative[:, others] - cumulative[:, [mode]])
             / (grid[others] - grid[mode]))
    hump_columns.append(np.column_stack((boxes, small_kernel[:, mode])))


def hump_misfit(data):
    return min(nonneg_lsq(columns, data)[1] for columns in hump_columns)


def hump_distance(separation, signal_to_noise=snr):
    return signal_to_noise * np.sqrt(hump_misfit(compress(two_lines(separation))))


def hump_formula(separation):
    kappa = np.sqrt(9 * (X - 10) / (8 * (X - 8)))
    return snr * separation**4 / 480 * kappa / np.sqrt(rate * dt)


# separation whose equivalent box ends on grid points; the tolerance covers
# the next order in the log-rate variance and the grid
test_separation = 16 * spacing / np.sqrt(3)
hump_numeric = hump_distance(test_separation)
assert abs(hump_numeric / hump_formula(test_separation) - 1) < 0.12

excess = 4.0
limit_hump = brentq(lambda d: hump_distance(d) - needed, 0.2, 1.7, xtol=2e-3)
limit_hump_quiet = brentq(lambda d: hump_distance(d, 16 * snr) - needed, 0.2, 1.7,
                          xtol=2e-3)
certain_split = brentq(lambda d: hump_distance(d) - np.sqrt(excess), 0.2, 1.7,
                       xtol=2e-3)
limit_hump_formula = (needed / hump_formula(1.0))**0.25
assert abs(limit_hump / limit_hump_quiet - 2) < 0.3

# ---------- regularised nonnegative inversion ----------
matrix = snr * spacing * small_kernel
size = grid.size
second_difference = ((np.eye(size, k=1) + np.eye(size, k=-1) - 2 * np.eye(size))
                     / spacing**1.5)


def augmented(log_lambda):
    return np.vstack((matrix, 10**(log_lambda / 2) * second_difference))


def invert(data):
    target = np.concatenate((data, np.zeros(size)))
    best, floor = nonneg_lsq(matrix, data)
    low, high, start = -9.0, 3.0, None
    for _ in range(13):
        middle = (low + high) / 2
        start = nonneg_lsq(augmented(middle), target, start)[0]
        if np.sum((data - matrix @ start)**2) <= floor + excess:
            low, best = middle, start
        else:
            high = middle
    return best, low, floor


def peaks(spectrum):
    padded = np.concatenate(([0.0], spectrum, [0.0]))
    top = ((spectrum > padded[:-2]) & (spectrum >= padded[2:])
           & (spectrum > 0.01 * spectrum.max()))
    return grid[top] - centre


clean_close = peaks(invert(snr * compress(two_lines(0.3)))[0])
clean_far = peaks(invert(snr * compress(two_lines(1.2)))[0])
assert len(clean_close) == 1
assert len(clean_far) == 2 and np.max(np.abs(clean_far - [-0.6, 0.6])) < 0.1
assert len(peaks(invert(snr * compress(two_lines(1.05 * certain_split)))[0])) >= 2
onset = np.nan
for trial_separation in np.arange(0.40, 1.05 * certain_split + 0.05, 0.05):
    if len(peaks(invert(snr * compress(two_lines(trial_separation)))[0])) >= 2:
        onset = trial_separation
        break
assert onset <= 1.05 * certain_split + 0.05

noisy = {}
for separation in (0.4, 1.2):
    signal = two_lines(separation) + rng.normal(size=samples) / snr
    data = snr * compress(signal)
    spectrum, log_lambda, floor = invert(data)
    noisy[separation] = (curvature_statistic(signal), hump_misfit(data) - floor,
                         peaks(spectrum), log_lambda, spectrum.sum() * spacing)
    assert noisy[separation][0] > needed / 2
assert noisy[1.2][1] > excess and len(noisy[1.2][2]) >= 2

# optimality of the last inversion, and comparison with an independent solver
full = augmented(log_lambda)
target = np.concatenate((data, np.zeros(size)))
residual = target - full @ spectrum
slopes = full.T @ residual / (np.linalg.norm(full, axis=0) * np.linalg.norm(residual))
assert slopes.max() < 1e-3 and np.abs(slopes[spectrum > 0]).max() < 1e-5
other = lsq_linear(full, target, bounds=(0, np.inf), max_iter=200)
assert residual @ residual <= 2 * other.cost * (1 + 1e-4)

# ---------- size of neglected effects ----------
places = np.linspace(inner, outer, 41)
fields = q * doping * (full_width - places) / permittivity       # V/cm


def weighted_variance(values):
    mean = np.average(values, weights=places)
    return np.average((values - mean)**2, weights=places)


def tunnelling_log_gain(field):
    a = (4 * np.sqrt(2 * mass) * (kT * q)**1.5
         / (3 * q * const.hbar * field * 100))
    return np.log(1 + quad(lambda z: np.exp(z - a * z**1.5), 0, trap_energy / kT)[0])


tunnel_variance = weighted_variance(np.array([tunnelling_log_gain(f) for f in fields]))
lowering = np.sqrt(q * fields / (np.pi * permittivity))
coulomb_variance = weighted_variance(lowering / kT)
richardson = 4 * np.pi * q * mass * const.k**2 / const.h**3 * 1e-4
leakage = richardson * temperature**2 * np.exp(-barrier / kT)
leak_capture = cross_section * thermal_speed * leakage / (q * 1e7)
rate_per_kelvin = (2 + trap_energy / kT) / temperature
peak_field = q * doping * full_width / permittivity

# ---------- output ----------
print(f"temperature {temperature:.0f} K, kT {1000*kT:.2f} meV")
print(f"doping {doping:.1e} cm^-3, trap density {trap_density:.1e} cm^-3")
print(f"trap energy {trap_energy:.2f} eV, cross-section {cross_section:.0e} cm^2")
print(f"barrier {barrier:.2f} eV, area {area:.2f} cm^2")
print(f"reverse bias {reverse_bias:.0f} V, pulses to 0 and {second_pulse_bias:.0f} V")
print(f"emission rate {rate:.3f} 1/s")
print(f"sample spacing {1000*dt:.0f} ms, window {window:.1f} s, samples {samples}")
print(f"rate*window {X:.2f}, rate*spacing {rate*dt:.5f}")
print(f"depletion width {1e4*full_width:.3f} um, edge layer {1e4*edge:.3f} um")
print(f"probed depth {1e4*inner:.3f} to {1e4*outer:.3f} um")
print(f"capacitance {capacitance/1000:.2f} pF")
print(f"amplitude: simulated {amplitude:.2f} fF, formula {amplitude_formula:.2f} fF")
print(f"single-shot noise {shot_noise:.1f} fF, pulse pairs {pairs}")
print(f"noise of averaged difference {noise:.4f} fF, amplitude/noise {snr:.1f}")
print(f"recording time {2*pairs*window/60:.0f} min")
for period in (2.0, 1.0):
    gain = np.sqrt(1 / np.cosh(2 * np.pi**2 / period))
    print(f"relative signal of ripple, log-rate period {period:.0f}: {gain:.2e}")
print(f"kappa1: formula {kappa_single:.4f}, numerical {kappa_numeric:.4f}")
print(f"distance needed for 5% errors {needed:.3f}")
print(f"limit vs one exponential: formula {limit_formula:.4f}, fit {limit_single:.4f}")
print(f"  rate ratio {np.exp(limit_single):.3f}, energy {1000*kT*limit_single:.2f} meV")
print(f"  same limit at 16 times the noise {limit_noisy:.4f}")
print(f"simulated false alarms {false_alarm:.4f}, misses {missed:.4f} ({trials} each)")
print(f"hump distance at separation {test_separation:.4f}: search {hump_numeric:.5f}, "
      f"formula {hump_formula(test_separation):.5f}")
print(f"limit vs one hump: formula {limit_hump_formula:.3f}, search {limit_hump:.3f}")
print(f"  rate ratio {np.exp(limit_hump):.2f}, energy {1000*kT*limit_hump:.1f} meV")
print(f"  same limit at 1/16 of the noise {limit_hump_quiet:.3f}")
print(f"allowed misfit excess {excess:.1f}, noise-free split certain above {certain_split:.3f}")
print(f"noise-free inversion first splits at {onset:.2f} (scan step 0.05)")
print(f"noise-free peaks at separation 0.3: {np.round(clean_close, 2)}")
print(f"noise-free peaks at separation 1.2: {np.round(clean_far, 2)}")
for separation, (score, hump, tops, log_lambda, total) in noisy.items():
    print(f"noisy data, separation {separation:.1f}: curvature score {score:.2f}, "
          f"hump excess {hump:.2f}")
    print(f"  log10 lambda {log_lambda:.2f}, recovered amplitude/true {total:.4f}")
    print(f"  peaks at log rate minus mean: {np.round(tops, 2)}")
print(f"one trap vs one exponential, pulse pair: distance {model_distance:.2f}")
print(f"one trap vs one exponential, single pulse: distance {one_pulse_distance:.1f}")
print(f"field in probed depth {fields[-1]/1e6:.4f} to {fields[0]/1e6:.4f} MV/cm")
print(f"peak field {peak_field/1e6:.4f} MV/cm")
print(f"tunnelling (WKB): rms log-rate spread {np.sqrt(tunnel_variance):.4f}, "
      f"distance {distance_from_variance(tunnel_variance):.2f}")
print(f"Poole-Frenkel if attractive, lowering along the field only: rms spread {np.sqrt(coulomb_variance):.4f}, "
      f"distance {distance_from_variance(coulomb_variance):.2f}")
print(f"leakage capture/emission rate {leak_capture/rate:.4f}")
print(f"log-rate change per kelvin {rate_per_kelvin:.4f} 1/K")
print(f"rms temperature drift that mimics the limit "
      f"{limit_single/2/rate_per_kelvin:.2f} K")
print("verified")
```

Printed output:

```
temperature 350 K, kT 30.16 meV
doping 1.0e+15 cm^-3, trap density 3.0e+12 cm^-3
trap energy 0.75 eV, cross-section 1e-14 cm^2
barrier 0.90 eV, area 0.02 cm^2
reverse bias 5 V, pulses to 0 and 2 V
emission rate 4.241 1/s
sample spacing 2 ms, window 5.0 s, samples 2500
rate*window 21.20, rate*spacing 0.00848
depletion width 2.853 um, edge layer 0.893 um
probed depth 0.113 to 1.072 um
capacitance 80.06 pF
amplitude: simulated 16.84 fF, formula 16.77 fF
single-shot noise 1.0 fF, pulse pairs 600
noise of averaged difference 0.0577 fF, amplitude/noise 291.8
recording time 100 min
relative signal of ripple, log-rate period 2: 1.02e-02
relative signal of ripple, log-rate period 1: 7.31e-05
kappa1: formula 0.3324, numerical 0.3324
distance needed for 5% errors 3.290
limit vs one exponential: formula 0.1581, fit 0.1583
  rate ratio 1.172, energy 4.77 meV
  same limit at 16 times the noise 0.6468
simulated false alarms 0.0560, misses 0.0540 (2000 each)
hump distance at separation 0.2771: search 0.03676, formula 0.03804
limit vs one hump: formula 0.845, search 0.910
  rate ratio 2.48, energy 27.4 meV
  same limit at 1/16 of the noise 0.433
allowed misfit excess 4.0, noise-free split certain above 0.792
noise-free inversion first splits at 0.75 (scan step 0.05)
noise-free peaks at separation 0.3: [0.]
noise-free peaks at separation 1.2: [-0.6  0.6]
noisy data, separation 0.4: curvature score 19.75, hump excess 0.02
  log10 lambda -1.07, recovered amplitude/true 1.0003
  peaks at log rate minus mean: [0.]
noisy data, separation 1.2: curvature score 158.55, hump excess 80.46
  log10 lambda -3.11, recovered amplitude/true 1.0009
  peaks at log rate minus mean: [-0.6  0.6]
one trap vs one exponential, pulse pair: distance 0.07
one trap vs one exponential, single pulse: distance 34.5
field in probed depth 0.0250 to 0.0384 MV/cm
peak field 0.0400 MV/cm
tunnelling (WKB): rms log-rate spread 0.0406, distance 0.87
Poole-Frenkel if attractive, lowering along the field only: rms spread 0.0701, distance 2.59
leakage capture/emission rate 0.0078
log-rate change per kelvin 0.0768 1/K
rms temperature drift that mimics the limit 1.03 K
verified
```
